# Plasmon dispersion in jellium: Bloch hydrodynamics versus the RPA: a program that tests the result

```python
# Result under test (jellium, T=0, Hartree atomic units): w^2 = wp^2 + beta2*q^2 + C4*q^4.
# Bloch (Thomas-Fermi pressure): beta2 = vF^2/3.  RPA: beta2 = 3 vF^2/5,
# C4 = 12 vF^4/(175 wp^2) + 1/4.  The gap 4 vF^2/15 is the l=2 Fermi-surface distortion.
# n density, kF=vF Fermi momentum/velocity, EF, NF=kF/pi^2 density of states, wp plasma
# frequency, nu(mu) shift of the Fermi surface at direction cosine mu, nu_l its Legendre
# parts, gamma relaxation rate of l>=2, K bulk and G shear modulus, lamW von Weizsaecker weight.
import numpy as np
import sympy as sp
from numpy.polynomial.legendre import leggauss
from numpy.polynomial.polynomial import polyfit
from scipy.optimize import brentq
from scipy.integrate import quad, solve_ivp
from scipy.constants import physical_constants as pc

eV = pc['Hartree energy in eV'][0]
pi = np.pi
def close(a, b, tol):
    assert abs(a - b) <= tol * abs(b), (a, b)
def gas(rs):
    n = 3 / (4 * pi * rs**3)
    return n, (3 * pi**2 * n)**(1 / 3), np.sqrt(4 * pi * n)
rs = 2.0
n0, kF, wp = gas(rs)
vF, EF, NF = kF, kF**2 / 2, kF / pi**2
mu, wt = leggauss(60)
P2 = 1.5 * mu**2 - 0.5

# ---- Fermi ellipsoid by quadrature (axes a*kF, a*kF, c*kF): n, Pzz, Pxx, kinetic density
def kmax(a, c):
    return kF / np.sqrt((1 - mu**2) / a**2 + mu**2 / c**2)
def ellipsoid(a, c):
    k, f = kmax(a, c), 1 / (2 * pi**2)
    return f * np.array([wt @ k**3 / 3, wt @ (mu**2 * k**5) / 5,
                         wt @ ((1 - mu**2) / 2 * k**5) / 5, wt @ k**5 / 10])
S0 = ellipsoid(1, 1)
P0 = S0[1]
close(S0[0], n0, 1e-12); close(P0, 0.4 * n0 * EF, 1e-12)
h = 1e-4
d_iso = ellipsoid(1 + h, 1 + h) - ellipsoid(1 - h, 1 - h)
d_uni = ellipsoid(1, 1 + h) - ellipsoid(1, 1 - h)
iso, uzz, uxx = d_iso[1] / d_iso[0], d_uni[1] / d_uni[0], d_uni[2] / d_uni[0]
close(iso, vF**2 / 3, 1e-6); close(uzz, 0.6 * vF**2, 1e-6); close(uxx, 0.2 * vF**2, 1e-6)
E12 = ellipsoid(1, 1.2)
close(E12[0], 1.2 * n0, 1e-10); close(E12[1], 1.2**3 * P0, 1e-10); close(E12[2], 1.2 * P0, 1e-10)
dk = kmax(1, 1 + h) - kmax(1, 1 - h)
shape_ratio = 5 * (wt @ (P2 * dk)) / (wt @ dk)
close(shape_ratio, 2, 1e-6)
def excess(lam):
    A, B = ellipsoid(1, lam), ellipsoid(lam**(1 / 3), lam**(1 / 3))
    return A[3] / A[0] - B[3] / B[0]
close(excess(1.2), EF / 5 * (2 + 1.2**2 - 3 * 1.2**(2 / 3)), 1e-9)
s = 1e-3
exc2 = (excess(1 + s) + excess(1 - s)) / (2 * s**2 * EF)
close(exc2, 4 / 15, 1e-5)
T = lambda x: ellipsoid(np.exp(-x / 2), np.exp(x))[3]   # volume-preserving, energy 1.5*G*x^2
G = (T(s) + T(-s) - 2 * T(0)) / (3 * s**2)
K = n0 * iso
close(G, n0 * vF**2 / 5, 1e-5); close(K + 4 * G / 3, n0 * uzz, 1e-5)

# ---- hydrodynamics in time, P = P0 (n/n0)^expo, started at dn/n0 = 1e-4, so the zero
# crossings give the small-amplitude (linear) frequency
def hydro(q, expo, lamW=0.0, N=16):
    z = np.arange(N) * 2 * pi / (q * N)
    k = q * np.fft.fftfreq(N, 1 / N); k[N // 2] = 0
    coul = np.where(k != 0, 4 * pi / np.where(k != 0, k, 1)**2, 0)
    op = lambda f, m: np.fft.ifft(m * np.fft.fft(f)).real
    def rhs(t, y):
        dn, u = y[:N], y[N:]
        n = n0 + dn
        V = op(dn, coul) - 0.5 * lamW * op(np.sqrt(n), -k**2) / np.sqrt(n)
        du = -u * op(u, 1j * k) - op(P0 * (n / n0)**expo, 1j * k) / n - op(V, 1j * k)
        return np.concatenate([-op(n * u, 1j * k), du])
    y0 = np.concatenate([1e-4 * n0 * np.cos(q * z), np.zeros(N)])
    sol = solve_ivp(rhs, (0, 60), y0, method='DOP853', rtol=1e-10, atol=1e-13,
                    events=lambda t, y: y[:N] @ np.cos(q * z))
    te = sol.t_events[0]
    return pi * (len(te) - 1) / (te[-1] - te[0])
q3 = 0.3 * kF
w53, w3, wW = hydro(q3, 5 / 3), hydro(q3, 3), hydro(q3, 5 / 3, 1.0)
b53, b3 = [(w**2 - wp**2) / (q3 * vF)**2 for w in (w53, w3)]
cW = (wW**2 - w53**2) / q3**4
close(b53, 1 / 3, 1e-4); close(b3, 0.6, 1e-4); close(cW, 0.25, 1e-3)

# ---- RPA: chi0 from its defining sum over the Fermi sphere, and in closed form
def chi_quad(q, w, kf):
    k = 0.5 * kf * (mu + 1)
    D = q * np.outer(k, mu) + q**2 / 2
    return (0.5 * kf * wt * k**2) @ (1 / (w - D) - 1 / (w + D)) @ wt / (2 * pi**2)
Psi = lambda x: x / 2 + (1 - x**2) / 4 * np.log((x + 1) / (x - 1))
def chi_closed(q, w):
    return NF * kF / q * (Psi(w / (q * vF) - q / (2 * kF)) - Psi(w / (q * vF) + q / (2 * kF)))
close(chi_closed(q3, 0.65), chi_quad(q3, 0.65, kF), 1e-10)
def fit(root, kf, w0):
    x = np.linspace(0.03, 0.15, 10)
    y = [(root(xi * kf)**2 - w0**2) / (xi * kf)**2 for xi in x]
    c = polyfit(x**2, y, 4)
    return c[0], c[1] / kf**2
fits = {}
for r in (2.0, 4.0):
    _, kf, w0 = gas(r)
    root = lambda q: brentq(lambda w: 1 - 4 * pi / q**2 * chi_quad(q, w, kf),
                            w0, 2 * w0, xtol=1e-16, rtol=1e-15)
    c2, c4 = fit(root, kf, w0)
    close(c2, 0.6 * kf**2, 1e-6); close(c4, 12 * kf**4 / (175 * w0**2) + 0.25, 1e-4)
    fits[r] = (c2 / kf**2, c4)
def w_rpa(q):
    lo = max(wp, (q * vF + q**2 / 2) * (1 + 1e-10))
    return brentq(lambda w: 1 - 4 * pi / q**2 * chi_closed(q, w), lo, 5 * wp, xtol=1e-14)
qc = brentq(lambda q: 1 - 4 * pi / q**3 * NF * kF * (0.5 - Psi(1 + q / kF)), 0.3 * kF, 1.5 * kF)
close(w_rpa(0.999 * qc), qc * vF + qc**2 / 2, 5e-3)

# ---- Vlasov equation on an angle grid (optionally relaxing l>=2), by diagonalization
def vlasov(q, gamma=0.0):
    A = q * vF * (np.diag(mu) + 4 * pi * NF / q**2 * np.outer(mu, wt / 2))
    if gamma:
        A = A - 1j * gamma * (np.eye(len(mu)) - (1 + 3 * np.outer(mu, mu)) * wt / 2)
    val, vec = np.linalg.eig(A)
    i = np.argmax(val.real)
    return val[i], vec[:, i]
v2, v4 = fit(lambda q: vlasov(q)[0].real, kF, wp)
close(v2, 0.6 * vF**2, 1e-6); close(v4, 12 * vF**4 / (175 * wp**2), 1e-4)
qs = 0.02 * kF
w, nu = vlasov(qs); w = w.real; nu = (nu / (wt @ nu / 2)).real
nu2 = 2.5 * wt @ (P2 * nu)
pzz, pxx = wt @ (mu**2 * nu) / 2, wt @ ((1 - mu**2) / 2 * nu) / 2
close(nu2, 2 * (1 + 9 * (qs * vF / w)**2 / 35), 1e-5)
close(pzz, uzz / vF**2, 3e-4); close(pxx, uxx / vF**2, 3e-4)   # O((q vF/wp)^2) remainder
relax = {}
for g in (0.01, 1.0, 100.0):
    b = (vlasov(qs, g * wp)[0]**2 - wp**2) / (qs * vF)**2
    assert abs(b - (1 / 3 + 4 / 15 / (1 + 1j * g))) < 2e-4
    relax[g] = b

# ---- Legendre hierarchy: couplings by symbolic integration, truncations against the above
m = sp.symbols('m'); a2 = []
for l in (1, 2, 3):
    I = sp.integrate(sp.legendre(l - 1, m) * m * sp.legendre(l, m), (m, -1, 1))
    a2.append(I**2 * sp.Rational((2 * l - 1) * (2 * l + 1), 4))
    assert a2[-1] == sp.Rational(l**2, 4 * l**2 - 1)
def hierarchy(q, L):
    H = np.zeros((L + 1, L + 1))
    for l in range(1, L + 1):
        H[l, l - 1] = q * vF * l / (2 * l - 1)
        H[l - 1, l] = q * vF * l / (2 * l + 1)
    H[1, 0] += 3 * wp**2 / (q * vF)
    return np.linalg.eigvals(H).real.max()
close(hierarchy(q3, 1), w53, 1e-5); close(hierarchy(q3, 2), w3, 1e-5)
close(hierarchy(q3, 20), vlasov(q3)[0].real, 1e-10)

# ---- spectral moments M_p = -(2/pi) int w^p Im chi0 dw
def moment(q, p):
    pos = lambda x: max(1 - x * x, 0.0)
    f = lambda w: 0.5 * NF * kF / q * w**p * (pos(w / (q * vF) - q / (2 * kF))
                                              - pos(w / (q * vF) + q / (2 * kF)))
    w1, w2 = q * vF - q**2 / 2, q * vF + q**2 / 2
    return sum(quad(f, a, b, epsabs=0, epsrel=1e-11)[0] for a, b in ((0, w1), (w1, w2)))
close(moment(q3, 1), n0 * q3**2, 1e-9)
close(moment(q3, 3) / moment(q3, 1), 0.6 * (vF * q3)**2 + q3**4 / 4, 1e-9)
close(moment(qs, -1), NF * (1 - (qs / (2 * kF))**2 / 3), 1e-7)
r_lo = moment(qs, 1) / moment(qs, -1) / (qs * vF)**2
r_hi = moment(qs, 3) / moment(qs, 1) / (qs * vF)**2
k2_rpa = 4 * pi * moment(qs, -1)
close(wp**2 / iso, k2_rpa, 1e-4); close(wp**2 / uzz / k2_rpa, 5 / 9, 1e-4)

# ---- worked example
C4 = 12 * vF**4 / (175 * wp**2) + 0.25
print(f"rs = {rs:.1f} bohr, n = {n0:.6f} bohr^-3")
print(f"kF = {kF:.6f} bohr^-1, vF = {vF:.6f} a.u., vF^2 = {vF**2:.6f} a.u.")
print(f"EF = {EF:.6f} Ha = {EF*eV:.4f} eV, NF = {NF:.6f} Ha^-1 bohr^-3")
print(f"wp = {wp:.6f} Ha = {wp*eV:.4f} eV, wp^2 = {wp**2:.6f} Ha^2")
print(f"P0 = {P0:.7f} Ha/bohr^3")
print(f"dP/dn sphere = {iso:.6f}, dPzz/dn = {uzz:.6f}, dPxx/dn = {uxx:.6f} Ha")
print(f"gap dPzz/dn - dP/dn = {uzz-iso:.6f} Ha = {(uzz-iso)/vF**2:.6f} vF^2")
print(f"K = {K:.7f}, G = {G:.7f}, K+4G/3 = {K+4*G/3:.7f} Ha/bohr^3")
print(f"ellipsoid l2/l0 shape ratio = {shape_ratio:.6f}")
print(f"excess energy/(EF (lam-1)^2) = {exc2:.6f}")
print(f"lam=1.2: n/n0 = {E12[0]/n0:.4f}, Pzz/P0 = {E12[1]/P0:.4f}, Pxx/P0 = {E12[2]/P0:.4f}")
print(f"lam=1.2: excess energy per electron = {excess(1.2):.6f} Ha")
print(f"hydro run q=0.3kF: beta2/vF^2 = {b53:.5f} (exp 5/3), {b3:.5f} (exp 3)")
print(f"hydro run lamW=1: added q^4 coefficient = {cW:.4f} a.u.")
for r in fits:
    print(f"RPA fit rs={r:.0f}: beta2/vF^2 = {fits[r][0]:.6f}, C4 = {fits[r][1]:.5f} a.u.")
print(f"Vlasov fit rs=2: beta2/vF^2 = {v2/vF**2:.6f}, C4 = {v4:.5f} a.u.")
print(f"C4 formula rs=2 = {C4:.5f} a.u. (Vlasov part {C4-0.25:.5f})")
print(f"couplings a1^2, a2^2, a3^2 = {a2[0]}, {a2[1]}, {a2[2]}")
print(f"a1^2+a2^2 = {a2[0]+a2[1]}, a2^2*a3^2 = {a2[1]*a2[2]}")
print(f"eigenmode q=0.02kF: (q vF/wp)^2 = {(qs*vF/wp)**2:.6f}, nu2/nu0 = {nu2:.5f}")
print(f"eigenmode: dPzz = {pzz:.5f}, dPxx = {pxx:.5f} (units vF^2 dn)")
for L in (1, 2, 3, 20):
    print(f"hierarchy l<={L}, q=0.3kF: w = {hierarchy(q3, L)*eV:.4f} eV")
for g, b in relax.items():
    print(f"gamma/wp = {g:g}, q=0.02kF: beta2/vF^2 = {b.real:.4f} {b.imag:+.4f}i")
print(f"q=0.02kF: M1/M-1 = {r_lo:.5f}, M3/M1 = {r_hi:.5f} (units q^2 vF^2)")
print(f"screening k^2, RPA static q=0.02kF = {k2_rpa:.5f} bohr^-2")
print(f"screening k^2: beta2=1/3 {wp**2/iso:.5f}, beta2=3/5 {wp**2/uzz:.5f} bohr^-2")
print(f"screening ratio (3/5 model)/(1/3 model) = {iso/uzz:.5f}")
print(f"alpha in w = wp + alpha q^2: Bloch {iso/(2*wp):.5f}, RPA {uzz/(2*wp):.5f} a.u.")
print("q/kF, q vF/wp, w (eV): Bloch, 3/5 law, with q^4, full RPA")
for x in (0.1, 0.2, 0.3, 0.5):
    q = x * kF
    assert q < qc
    wB, w35 = np.sqrt(wp**2 + (q * vF)**2 / 3), np.sqrt(wp**2 + 0.6 * (q * vF)**2)
    w4, wR = np.sqrt(w35**2 + C4 * q**4), w_rpa(q)
    assert abs(w4 - wR) < abs(w35 - wR) < abs(wB - wR)
    print(f"{x:.1f}  {q*vF/wp:.4f}  {wB*eV:.4f}  {w35*eV:.4f}  {w4*eV:.4f}  {wR*eV:.4f}")
print(f"cutoff qc = {qc:.4f} bohr^-1 = {qc/kF:.4f} kF, w(qc) = {(qc*vF+qc**2/2)*eV:.3f} eV")
print("all tests passed")
```

It prints:

```
rs = 2.0 bohr, n = 0.029842 bohr^-3
kF = 0.959579 bohr^-1, vF = 0.959579 a.u., vF^2 = 0.920792 a.u.
EF = 0.460396 Ha = 12.5280 eV, NF = 0.097226 Ha^-1 bohr^-3
wp = 0.612372 Ha = 16.6635 eV, wp^2 = 0.375000 Ha^2
P0 = 0.0054956 Ha/bohr^3
dP/dn sphere = 0.306931, dPzz/dn = 0.552475, dPxx/dn = 0.184158 Ha
gap dPzz/dn - dP/dn = 0.245545 Ha = 0.266667 vF^2
K = 0.0091593, G = 0.0054956, K+4G/3 = 0.0164867 Ha/bohr^3
ellipsoid l2/l0 shape ratio = 2.000000
excess energy/(EF (lam-1)^2) = 0.266667
lam=1.2: n/n0 = 1.2000, Pzz/P0 = 1.7280, Pxx/P0 = 1.2000
lam=1.2: excess energy per electron = 0.004813 Ha
hydro run q=0.3kF: beta2/vF^2 = 0.33333 (exp 5/3), 0.60000 (exp 3)
hydro run lamW=1: added q^4 coefficient = 0.2500 a.u.
RPA fit rs=2: beta2/vF^2 = 0.600000, C4 = 0.40504 a.u.
RPA fit rs=4: beta2/vF^2 = 0.600000, C4 = 0.32752 a.u.
Vlasov fit rs=2: beta2/vF^2 = 0.600000, C4 = 0.15504 a.u.
C4 formula rs=2 = 0.40504 a.u. (Vlasov part 0.15504)
couplings a1^2, a2^2, a3^2 = 1/3, 4/15, 9/35
a1^2+a2^2 = 3/5, a2^2*a3^2 = 12/175
eigenmode q=0.02kF: (q vF/wp)^2 = 0.000904, nu2/nu0 = 2.00047
eigenmode: dPzz = 0.60006, dPxx = 0.19997 (units vF^2 dn)
hierarchy l<=1, q=0.3kF: w = 17.2194 eV
hierarchy l<=2, q=0.3kF: w = 17.6515 eV
hierarchy l<=3, q=0.3kF: w = 17.6723 eV
hierarchy l<=20, q=0.3kF: w = 17.6734 eV
gamma/wp = 0.01, q=0.02kF: beta2/vF^2 = 0.6000 -0.0027i
gamma/wp = 1, q=0.02kF: beta2/vF^2 = 0.4667 -0.1334i
gamma/wp = 100, q=0.02kF: beta2/vF^2 = 0.3334 -0.0027i
q=0.02kF: M1/M-1 = 0.33334, M3/M1 = 0.60010 (units q^2 vF^2)
screening k^2, RPA static q=0.02kF = 1.22173 bohr^-2
screening k^2: beta2=1/3 1.22177, beta2=3/5 0.67876 bohr^-2
screening ratio (3/5 model)/(1/3 model) = 0.55556
alpha in w = wp + alpha q^2: Bloch 0.25061, RPA 0.45109 a.u.
q/kF, q vF/wp, w (eV): Bloch, 3/5 law, with q^4, full RPA
0.1  0.1504  16.7262  16.7761  16.7769  16.7769
0.2  0.3007  16.9128  17.1096  17.1215  17.1220
0.3  0.4511  17.2194  17.6515  17.7097  17.7156
0.5  0.7518  18.1656  19.2832  19.6910  19.8210
cutoff qc = 0.6996 bohr^-1 = 0.7290 kF, w(qc) = 24.926 eV
all tests passed
```
